Kinematic factor for helium backscattered from oxygen in a barrier film

**Problem**

Light ions scattered backwards from a film can reveal which elements it contains. An ion of mass M1 and kinetic energy E0 strikes an atom of mass M2 > M1. The atom is free and at rest, the collision is elastic, and the motion is non-relativistic. The ion leaves at an angle θ from its original direction, measured in the laboratory, with kinetic energy E1. The kinematic factor is K = E1/E0, both energies being taken where the particles no longer act on each other.

(a) Derive K(θ). Explain why the force law is not needed, and what happens if M1 ≥ M2.

(b) Show that helium scattered through 180° from oxygen keeps about 36 percent of its energy. Where does the rest go?

(c) A real detector cannot block the beam, so it sits slightly off 180°. Find the leading change of K.

(d) Solve the inverse problem: obtain M2 from a measured K, and the uncertainty of M2 from that of the energy.

(e) A beam of He⁺ ions at 2000 keV strikes a TiO2 barrier film 20 nm thick at normal incidence. Find the surface signals of oxygen and titanium at 180°. Then estimate how energy loss in the film, relativity, atomic motion, electronic excitation and nuclear forces affect the reading of the oxygen signal.

Energies are in keV and masses in atomic mass units, u, which suit this measurement better than Hartree atomic units.

**Solution**

**(a) The kinematic factor**

Let p0 and p1 be the magnitudes of the ion's momentum before and after the collision, and p2 that of the struck atom afterwards. Momentum conservation says that the atom's momentum vector is the difference between the ion's initial and final momentum vectors. Squaring that difference gives

p2² = p0² + p1² − 2p0p1 cosθ.

Energy conservation gives

p0²/(2M1) = p1²/(2M1) + p2²/(2M2).

Multiply the energy equation by 2M1M2, insert p2², and divide by p0². With k = p1/p0,

M2 = M2k² + M1(1 + k² − 2k cosθ).   (1)

Collecting powers of k,

(M1 + M2)k² − 2M1k cosθ − (M2 − M1) = 0.

The quadratic formula gives

k = [M1 cosθ ± √(M1² cos²θ + M2² − M1²)]/(M1 + M2).

Since cos²θ − 1 = −sin²θ, the quantity under the root is M2² − M1² sin²θ. It is positive for M2 > M1.

The product of the two roots is −(M2 − M1)/(M1 + M2), which is negative, so one root is positive and the other negative. A ratio of magnitudes cannot be negative, so the plus sign is the physical choice. The ion has the same mass before and after, hence E1/E0 = p1²/p0² = k², and

K(θ) = {[M1 cosθ + √(M2² − M1² sin²θ)]/(M1 + M2)}².   (2)

No expansion has been made: (2) is exact within the stated assumptions. At θ = 0 it gives K = 1, as it must when the ion is not deflected. For M2 → ∞ it also gives K → 1, because a very heavy atom takes up momentum while taking almost no energy.

The force decides how many ions go to each angle. It does not enter the energy at a given angle, because (2) uses the conservation laws alone. The same argument holds in quantum scattering between free initial and final states of definite momentum.

Numerical integration of Newton's equations supports this. In dimensionless units, with masses 4 and 16 and incident speed 1, the repulsive potentials 10 exp(−r²) and exp(−r)/r were each used at impact parameters 0, 0.2, 0.6 and 1.0. The final energy fractions agreed with (2) at the computed angles to within 1.5 × 10⁻¹¹.

The condition M2 > M1 matters. If M1 = M2, the quadratic reduces to k(k − cosθ) = 0, which has no positive root for θ > 90°. A head-on collision then simply stops the ion.

If M1 > M2, consider the frame of the centre of mass. This frame moves at V = M1v0/(M1 + M2), where v0 is the ion's initial speed. In it the ion has speed u = M2v0/(M1 + M2), and an elastic collision turns this velocity without changing its size. The laboratory velocity is therefore V plus a vector of length u < V. Its tip lies on a circle that does not enclose the origin, and the tangent from the origin gives the largest angle:

sin θmax = u/V = M2/M1.

A mass of 8 striking a mass of 4 can thus be deflected by at most 30°, which a numerical scan over all directions in the centre-of-mass frame confirms. Backscattering from a single free atom at rest requires the atom to be heavier than the ion.

**(b) Helium on oxygen at 180°**

Here cosθ = −1 and sinθ = 0, so (2) becomes

K(180°) = [(M2 − M1)/(M2 + M1)]².   (3)

With the rounded masses 4 and 16,

K = (12/20)² = 0.6² = 0.36.

The remaining 64 percent goes to the oxygen atom. To verify this, take the initial direction as positive. The helium velocity changes from v0 to −0.6v0, so momentum conservation gives the oxygen velocity

v2 = 4(v0 + 0.6v0)/16 = 0.4v0.

The oxygen energy divided by the initial energy is 16(0.4)²/4 = 0.64, and 0.36 + 0.64 = 1. The word "recoil" properly belongs to the oxygen, which moves forward. The helium is scattered backwards.

With the masses 4.0021 u for He⁺ and 15.9949 u for oxygen-16,

k = (15.9949 − 4.0021)/(15.9949 + 4.0021) = 0.59973,

K = 0.35968.

The value of 36 percent therefore survives the use of actual masses. The last digit depends on how the electrons are counted: using nuclear masses for both particles, or neutral-atom masses for both, gives K = 0.35963. At a beam energy of 2000 keV this lowers the signal by 0.1 keV, about the size of the relativistic shift found in (e).

**(c) A detector slightly off axis**

Write θ = 180° − δ, with δ small and in radians. Then cosθ ≈ −1 + δ²/2 and sin²θ ≈ δ². Expanding the square root in (2) to the same order,

√(M2² − M1²δ²) ≈ M2 − M1²δ²/(2M2).

The numerator of k becomes

M2 − M1 + M1δ²/2 − M1²δ²/(2M2) = (M2 − M1)[1 + M1δ²/(2M2)].

Squaring, and keeping terms up to δ²,

K(180° − δ) ≈ K(180°)(1 + M1δ²/M2).   (4)

There is no term linear in δ, so at 180° itself the energy is insensitive to small errors of angle. Away from 180° the slope grows in proportion to δ: from (4), dK/dδ ≈ 2K(180°)M1δ/M2, which for oxygen at 170° and 2000 keV is about 1.1 keV per degree. For a detector at 170°, δ = 0.1745 and (4) gives K = 0.36242 for oxygen. The full formula gives 0.36243. At a beam energy of 2000 keV the signal moves from 719.4 to 724.9 keV.

**(d) From energy to mass**

Equation (1) is linear in M2. With k² = K it reads M2(1 − K) = M1(1 + K − 2√K cosθ), so

M2 = M1(1 + K − 2√K cosθ)/(1 − K).   (5)

One measured K < 1 at a known angle therefore gives one mass, provided that the ion made a single elastic collision and lost no other energy. At 180° the numerator is M1(1 + √K)², and the denominator factors as (1 − √K)(1 + √K). Hence

M2 = M1(1 + √K)/(1 − √K).

For the oxygen signal this is 4.0021 × 1.59973/0.40027 = 15.99 u, as required.

For the uncertainty, differentiate k = (M2 − M1)/(M1 + M2) with M1 fixed:

dk/dM2 = [(M1 + M2) − (M2 − M1)]/(M1 + M2)² = 2M1/(M1 + M2)².

Since dK/dM2 = 2k dk/dM2,

dK/dM2 = 4M1(M2 − M1)/(M1 + M2)³.   (6)

A small energy uncertainty δE then corresponds to

δM2 ≈ δE/(E0 dK/dM2).

The derivative of (6) with respect to M2 has the sign of (M1 + M2) − 3(M2 − M1) = 4M1 − 2M2. The sensitivity thus rises up to M2 = 2M1 and falls beyond it. For M2 much larger than M1 it falls as 4M1/M2², so with a given beam and detector, heavy neighbours are hard to tell apart.

**(e) The titanium dioxide film**

*Surface signals.* For titanium-48, with mass 47.9479 u, (3) gives K = 0.71559. The signals of atoms at the surface are

oxygen: E1 = 0.35968 × 2000 keV = 719.4 keV,

titanium: E1 = 0.71559 × 2000 keV = 1431.2 keV.

The recoiling oxygen atom receives 2000 − 719.4 = 1280.6 keV. Chemical binding, of the order of several eV, is negligible beside this energy, which supports treating the atom as free.

Take a detector resolution of 15 keV, a rough typical value, as the energy uncertainty of one detected ion. Such a figure is usually a full width at half maximum, so the mass uncertainties below are full widths too; for a Gaussian peak the standard deviations are smaller by a factor of 2.355. From (6), one mass unit corresponds to 48.02 keV near oxygen and 10.04 keV near titanium-48. The mass uncertainties are

oxygen: 15/48.02 = 0.31 u,

titanium: 15/10.04 = 1.5 u.

One event can identify oxygen to a fraction of a mass unit if it is known to come from the surface. Titanium isotopes that differ by one mass unit are not separated at this resolution.

*Energy loss in the film.* Now let the oxygen atom lie at depth t. Let S be the energy lost per unit path, taken here as constant and equal on the way in and out. The ion reaches the atom with energy E0 − St, keeps the fraction K, and loses St again on leaving:

E1 = K(E0 − St) − St = KE0 − (1 + K)St.   (7)

The inward loss is multiplied by K because it occurs before the collision. With the rough value S = 0.5 keV/nm and t = 20 nm, St = 10 keV. The signal is lowered by 1.35968 × 10 = 13.6 keV, to 705.8 keV. If this ion were read as coming from the surface, (5) would give a mass of 15.71 u instead of 15.99 u.

This shows the limit of the inverse problem. Equation (7) contains two unknowns, mass and depth, so one energy cannot determine both. The depth, or the identity of the element, must be supplied by other information.

*Relativity.* For motion along a line, define the rapidity y by v = c tanh y. Rapidities add when the frame is changed. Let the ion have rapidity y in the laboratory, and let the centre-of-mass frame have rapidity Y. The momentum p0 must now be the relativistic one, p0c = √(E0² + 2E0M1c²), which follows from (E0 + M1c²)² = (p0c)² + (M1c²)². The two rapidities are then given by

sinh y = p0/(M1c),

tanh Y = p0c/(E0 + M1c² + M2c²).

In the centre-of-mass frame the ion has rapidity y − Y, which a head-on elastic collision reverses. Back in the laboratory it has rapidity Y − (y − Y) = 2Y − y. Its final kinetic energy is M1c²[cosh(2Y − y) − 1]. For the oxygen signal this lies 0.12 keV below the non-relativistic value.

*Atomic motion.* Suppose the atom moves at velocity w along the beam. In its rest frame the ion arrives with v0 − w and leaves with −k(v0 − w). In the laboratory its final velocity is

v1 = w − k(v0 − w) = −kv0 + (1 + k)w.

To first order in w, the energy changes by −2E0k(1 + k)w/v0. An atom moving away from the beam source lowers the signal, and one moving towards it raises the signal. For an estimate, treat the oxygen motion along the beam as a harmonic oscillator with quantum ε, so that

M2⟨w²⟩ = (ε/2) coth[ε/(2kBT)],

where kB is Boltzmann's constant. A rough phonon energy of 60 meV and T = 300 K give an rms energy spread of 0.18 keV. This includes zero-point motion.

*Electronic excitation.* If the collision leaves an energy Q in the electrons, the relative speed after it is s = √(v0² − 2Q/μ), where μ = M1M2/(M1 + M2). For a head-on collision,

v1 = (M1v0 − M2s)/(M1 + M2).

For small Q, s ≈ v0 − Q/(μv0). Because M2/[(M1 + M2)μ] = 1/M1, this gives v1 ≈ −kv0 + Q/(M1v0). Squaring and keeping the first order in Q,

E1 ≈ KE0 − kQ.

As a scale for exciting an inner electron of oxygen, take the hydrogenic energy 8² Ry = 0.871 keV, where Ry is the Rydberg energy. It ignores screening by the other electrons and is therefore too large: a Hartree–Fock energy difference for the free atom gives about 0.54 keV for removing a 1s electron, which would shift the signal by −0.33 keV. The hydrogenic value is kept here as a rough scale. The signal then shifts by −0.52 keV. This is an estimate, not an upper bound, since an ejected electron can also carry away kinetic energy.

*Nuclear forces.* The energy available in the centre-of-mass frame is

Ecm = E0M2/(M1 + M2) = 1599.7 keV.

Equating it to the Coulomb energy of the bare nuclei gives a closest head-on distance of 14.4 fm. A rough touching distance, 1.2 fm × (4^(1/3) + 16^(1/3)), is 4.9 fm, so the nuclei stay well apart in this classical estimate. Even where nuclear forces do act, they change the number of elastically scattered ions at an angle, not their energy.

*Reading the result for a real film.* The assumption that matters most among those sized here is that the ion loses no energy in the film. With the constant stopping power assumed here, breaking it moves the signal of oxygen at the back of the film by 13.6 keV, comparable with the detector resolution, whereas each of the relativistic, atomic-motion and electronic estimates is below 1 keV. The stopping power used here is only a rough value: it depends on film density and ion energy, so it can differ between the way in and the way out, where the ion is much slower. A value 20 percent higher on both paths would raise the 13.6 keV shift by 20 percent. The energy loss also fluctuates from ion to ion. Bohr's estimate of this straggling, for a film density near 4 g/cm³, spreads the signal from the back of the film by about 1.6 to 1.7 keV rms, more than any of the three estimates below 1 keV, though still well below the detector resolution. Multiple scattering has not been estimated. A thick substrate of heavier atoms adds a further difficulty, because ions scattered deep inside it can emerge with the same energy as those from oxygen. The factor of 36 percent still describes the oxygen collision, but the oxygen signal must then be separated from that background.

The computed values are collected in the numerical output below.

Computed results

```
Trajectory, masses 4 and 16, head-on: K = 0.360000
Trajectory, oxygen recoil fraction = 0.640000
Largest trajectory error in K = 1.5e-11
Largest angle, mass 8 on mass 4 = 30.00 degrees
Mass of He+ = 4.0021 u
Mass of O-16 = 15.9949 u
Mass of Ti-48 = 47.9479 u
Beam energy = 2000 keV
K for O at 180 degrees = 0.35968
Square root of K for O = 0.59973
K for Ti at 180 degrees = 0.71559
He energy from surface O = 719.4 keV
Recoil energy of O = 1280.6 keV
He energy from surface Ti = 1431.2 keV
K for O at 170 degrees = 0.36243
K for O at 170 degrees, small-angle = 0.36242
He energy from O at 170 degrees = 724.9 keV
Mass recovered from O signal = 15.9949 u
Detector resolution, rough = 15 keV
Energy step per mass unit at O = 48.02 keV/u
Energy step per mass unit at Ti = 10.04 keV/u
Mass uncertainty at O = 0.31 u
Mass uncertainty at Ti = 1.49 u
Film thickness = 20 nm
Stopping power, rough = 0.5 keV/nm
He energy from O at film back = 705.8 keV
Energy loss due to film = 13.6 keV
Apparent mass of O at film back = 15.71 u
Relativistic shift for O = -0.124 keV
Phonon energy, rough = 60 meV
Temperature = 300 K
Rms spread from O motion = 0.183 keV
Hydrogenic excitation energy, O = 0.871 keV
Shift from that excitation = -0.522 keV
Centre-of-mass energy, He on O = 1599.7 keV
Head-on Coulomb distance = 14.4 fm
Touching distance of nuclei, rough = 4.9 fm
```
